# Wannier interpolation of the Berry curvature: curl, D-A and D-D terms: verification in Python

```python
# Wannier interpolation of the occupied Berry curvature (Wang-Yates-Souza-Vanderbilt):
#   sum_n f_n Om_n = sum_n f_n Ombar_nn + sum_nm (f_m-f_n)(Dx_nm Aybar_mn - Dy_nm Axbar_mn)
#                    + i sum_nm (f_m-f_n) Dx_nm Dy_mn,     D_nm = (dH)bar_nm/(E_m-E_n)
# Xbar = U^+ X U, U diagonalizes H^W(k) = sum_R e^{ikR}<0n|H|Rm>, A^W = sum_R e^{ikR}<0n|r|Rm>,
# Om^W = curl A^W, A = i<u|du>, f = occupations.  Terms: "curl", "D-A", "D-D".
# Model (Rydberg units): H = (-i grad + a)^2 + V in 2D, deepest wells on a kagome net, periodic zero-flux field.
# References: plane-wave Kubo sums, plaquette Berry phases, finite differences.
import numpy as np
from scipy.linalg import eigh
from scipy import constants as sc

a0, V0, beta, sig, cut, M = 10.0, 1.0, 0.1, 1.0, 9.05, 24
avec = a0*np.array([[1, 0], [0.5, np.sqrt(3)/2]])
bvec = 2*np.pi*np.linalg.inv(avec).T
G = np.linalg.norm(bvec[0])
star = [bvec[0], bvec[1], -bvec[0]-bvec[1]]
tau = np.array([[.5, 0], [0, .5], [-.5, .5]])@avec
idx = np.array([(i, j) for i in range(-12, 13) for j in range(-12, 13)
                if np.linalg.norm(i*bvec[0]+j*bvec[1]) < cut*G])
Gv = idx@bvec
P = 48
s = np.arange(P)/P
r = s[:, None, None]*avec[0]+s[None, :, None]*avec[1]
def op(f):
    F = np.fft.fft2(f)/P**2
    return F[(idx[:, None, 0]-idx[None, :, 0]) % P, (idx[:, None, 1]-idx[None, :, 1]) % P]
V = V0*sum(np.cos(r@g)-np.cos(2*r@g) for g in star)
ar = [beta*sum(-g[1]/G*np.sin(r@g) for g in star), beta*sum(g[0]/G*np.sin(r@g) for g in star)]
am = [op(x) for x in ar]
Hstat = op(V+ar[0]**2+ar[1]**2)+sum((Gv[:, None, c]+Gv[None, :, c])*am[c] for c in (0, 1))
mixop = op(np.sin(r@bvec[0]))
ham = lambda k: Hstat+np.diag(((k+Gv)**2).sum(1))+2*(k[0]*am[0]+k[1]*am[1])
dag = lambda X: np.conj(np.swapaxes(X, -1, -2))
com = lambda X, Y: X@Y-Y@X
cache = {}
def solve(k):
    key = tuple(np.round(k, 10))
    if key not in cache:
        cache[key] = eigh(ham(k), subset_by_index=[0, 3])
    return cache[key]

def frame(k, band=None, mu=0.0):
    """Loewdin projection frame; optionally one band is mixed with states above the third band."""
    psi = solve(k)[1][:, :3].copy()
    if band is not None:
        x = mixop@psi[:, band]
        x = psi[:, band]+mu*(x-psi@(dag(psi)@x))
        psi[:, band] = x/np.linalg.norm(x)
    q = k+Gv
    g = np.exp(-(q**2).sum(1)*sig**2/2)[:, None]*np.exp(-1j*q@tau.T)
    p = psi@(dag(psi)@g)
    w, v = np.linalg.eigh(dag(p)@p)
    return p@(v/np.sqrt(w))@dag(v)

def wannierize(N):
    L = N*M
    n = np.rint(np.fft.fftfreq(N)*N).astype(int)
    C = np.zeros((L, L, 3), complex)
    Hk = np.zeros((N, N, 3, 3), complex)
    for i in range(N):
        for j in range(N):
            k = np.array([n[i], n[j]])/N@bvec
            u = frame(k)
            C[(idx[:, 0]*N+n[i]) % L, (idx[:, 1]*N+n[j]) % L] = u
            Hk[i, j] = dag(u)@ham(k)@u
    HR = (np.fft.fft2(Hk, axes=(0, 1))/N**2).reshape(N*N, 3, 3)
    w = np.fft.ifft2(C, axes=(0, 1))*M
    t = ((np.arange(L)+L//2) % L-L//2)/M
    pos = (t[:, None, None]*avec[0]+t[None, :, None]*avec[1]).reshape(-1, 2)
    T = np.array([(i, j) for i in (-1, 0, 1) for j in (-1, 0, 1)])
    bra = np.zeros((3, 3, L*L), complex)
    for b in range(3):
        img = pos[None]+(N*T@avec)[:, None]
        best = img[((img-tau[b])**2).sum(2).argmin(0), np.arange(L*L)]
        wc = w[:, :, b].conj().ravel()
        bra[:, b] = [wc, wc*best[:, 0], wc*best[:, 1]]
    bra = bra.reshape(9, -1)
    X = np.array([(bra@np.roll(w, (i*M, j*M), (0, 1)).reshape(-1, 3)).reshape(3, 3, 3)
                  for i in range(N) for j in range(N)])
    Rint = np.array([(x, y) for x in n for y in n])[:, None]+N*T[None]
    Rc = Rint@avec
    d = np.linalg.norm(Rc[:, :, None, None]+tau[None, :]-tau[:, None], axis=-1)
    wt = (d < d.min(1, keepdims=True)+1e-6)*1.0
    wt /= wt.sum(1, keepdims=True)
    keep = wt.any(axis=(2, 3)).ravel()
    ex = lambda Y: (wt*Y[:, None]).reshape(-1, 9)[keep]
    return dict(R=Rc.reshape(-1, 2)[keep], H=ex(HR), S=ex(X[:, 0]), r=[ex(X[:, 1]), ex(X[:, 2])])

def interp(m, k):
    ph = np.exp(1j*k@m['R'].T)
    sh = k.shape[:-1]+(3, 3)
    dp = [1j*m['R'][:, c]*ph for c in (0, 1)]
    return ((ph@m['H']).reshape(sh), [(x@m['H']).reshape(sh) for x in dp],
            [(ph@x).reshape(sh) for x in m['r']], (dp[0]@m['r'][1]-dp[1]@m['r'][0]).reshape(sh))
def rotate(H, dH, A, Om):
    E, U = np.linalg.eigh(H)
    bar = lambda X: dag(U)@X@U
    return E, U, [bar(x) for x in dH], [bar(x) for x in A], bar(Om)
dg = lambda X: np.diagonal(X, axis1=-2, axis2=-1)
def terms(data, f):
    E, U, dH, A, Om = rotate(*data)
    f = f(E) if callable(f) else np.array(f, float)+0*E
    df = f[..., None, :]-f[..., :, None]
    on = df != 0
    dE = np.where(on, E[..., None, :]-E[..., :, None], 1.0)
    D = [np.where(on, x/dE, 0) for x in dH]
    tr = lambda X, Y: (df*X*np.swapaxes(Y, -1, -2)).sum((-1, -2))
    return np.array([(f*dg(Om)).sum(-1), tr(D[0], A[1])-tr(D[1], A[0]), 1j*tr(D[0], D[1])]).real

def deriv(fun, k, h=5e-4):
    return [(8*(fun(k+h*e)-fun(k-h*e))-fun(k+2*h*e)+fun(k-2*h*e))/(12*h) for e in np.eye(2)]
def local(fr, k):
    """H, dH, A, Om of a frame straight from the definitions, by finite differences."""
    u, du = fr(k), deriv(fr, k)
    Hw = lambda q: dag(fr(q))@ham(q)@fr(q)
    return Hw(k), deriv(Hw, k), [1j*dag(u)@x for x in du], 1j*com2(du)
com2 = lambda du: dag(du[0])@du[1]-dag(du[1])@du[0]
def loop_phase(us):
    return -np.angle(np.prod([np.linalg.det(dag(us[i])@us[(i+1) % 4]) for i in range(4)]))
def plaquette(fr, k, h=5e-4):
    return loop_phase([fr(k+h/2*np.array(c)) for c in ((-1, -1), (1, -1), (1, 1), (-1, 1))])/h**2
def kubo(k):
    E, psi = eigh(ham(k))
    v = [dag(psi[:, :3])@(np.diag(2*(k+Gv)[:, c])+2*am[c])@psi for c in (0, 1)]
    dE = E[:3, None]-E[None]
    dE[np.arange(3), np.arange(3)] = np.inf
    return E, -2*(v[0]*v[1].conj()).imag/dE**2
def show(label, x, unit, fmt='.6f'):
    print(label+':', ' '.join(format(y, fmt) for y in np.atleast_1d(x)), unit)

N = 10
models = {n: wannierize(n) for n in (N, 5, 2)}
m = models[N]
occ = [1, 1, 0]
show('a0, trial width', [a0, sig], 'bohr', '.2f'); show('V0', V0, 'Ry', '.2f')
show('beta, |G|', [beta, G], '1/bohr', '.4f'); print('plane waves:', len(idx), ' mesh:', N, 'x', N)
Em = np.array([e for e, _ in cache.values()])
gap = Em[:, 3].min()-Em[:, 2].max()
assert gap > 0.3
show('gap above the three bands (mesh)', gap, 'Ry', '.4f')
i0 = np.linalg.norm(m['R'], axis=1).argmin()
S = m['S'].copy(); S[i0] -= np.eye(3).ravel()
assert abs(S).max() < 1e-10
cen = np.array([dg(x[i0].reshape(3, 3)).real for x in m['r']]).T
assert abs(cen-tau).max() < 1e-6
off = [x.copy() for x in m['r']]
for x in off:
    x[i0, ::4] = 0
show('|<0,1|H|0,2>|', abs(m['H'][i0, 1]), 'Ry'); show('phase of -<0,1|H|0,2>', np.angle(-m['H'][i0, 1]), 'rad', '.4f')
show('largest off-site |<0n|r_a|Rm>|', max(abs(x).max() for x in off), 'bohr')

kred = np.array([[0.13, 0.29], [0.41, -0.07]])
k0 = kred[0]@bvec
show('k0 reduced', kred[0], '', '.2f'); show('k0', k0, '1/bohr')
refs = [kubo(k) for k in kred@bvec]
Epw, W = refs[0]
ref = W[:2, 2:].sum()
data = interp(m, k0)
E, U, dHb, Ab, Omb = rotate(*data)
fd = local(frame, k0)
eE, eA, eO = abs(E-Epw[:3]).max(), max(abs(data[2][c]-fd[2][c]).max() for c in (0, 1)), abs(data[3]-fd[3]).max()
assert eE < 1e-6 and eA < 1e-5 and eO < 2e-4
assert max(abs(data[1][c]-fd[1][c]).max() for c in (0, 1)) < 1e-5
show('E interpolated', E, 'Ry'); show('error of E', eE, 'Ry', '.1e')
show('error of A^W', eA, 'bohr', '.1e'); show('error of Om^W', eO, 'bohr^2', '.1e')

# Hamiltonian gauge: connection and full curvature matrix against finite differences
dE = E[None]-E[:, None]+np.diag([np.inf]*3)
D = [x/dE for x in dHb]
matrix = lambda D: Omb-com(D[0], Ab[1])+com(D[1], Ab[0])-1j*com(D[0], D[1])
def aligned_U(q):
    Uq = np.linalg.eigh(interp(m, q)[0])[1]
    return Uq*np.exp(-1j*np.angle(dg(dag(U)@Uq)))
dU = deriv(aligned_U, k0)
assert max(abs(dag(U)@dU[c]-D[c]).max() for c in (0, 1)) < 1e-4
fh = local(lambda q: frame(q)@aligned_U(q), k0)
assert max(abs(fh[2][c]-Ab[c]-1j*D[c]).max() for c in (0, 1)) < 1e-4
assert abs(fh[3]-matrix(D)).max() < 1e-3
D2 = [D[0]+1j*np.diag([3., -1, 2]), D[1]+1j*np.diag([-2., 5, 1])]
assert abs(dg(matrix(D2))-dg(matrix(D))).max() < 1e-9 and abs(matrix(D2)-matrix(D)).max() > 0.1
assert abs(dg(matrix(D)).real-W.sum(1)).max() < 1e-3
show('band curvatures, Wannier', dg(matrix(D)).real, 'bohr^2', '.5f')
show('band curvatures, Kubo', W.sum(1), 'bohr^2', '.5f')
for n in (0, 1):
    show('D_x, D_y pair (%d,3) re im' % (n+1), [D[0][n, 2].real, D[0][n, 2].imag, D[1][n, 2].real, D[1][n, 2].imag], 'bohr', '.5f')
    show('Abar_x, Abar_y (3,%d) re im' % (n+1), [Ab[0][2, n].real, Ab[0][2, n].imag, Ab[1][2, n].real, Ab[1][2, n].imag], 'bohr', '.5f')
show('Ombar_nn', dg(Omb).real, 'bohr^2')

t = terms(data, occ)
pl = plaquette(lambda q: solve(q)[1][:, :2], k0)
err = abs(t.sum()-ref)
assert err < 1e-3 and abs(pl-ref) < 1e-3 and abs(t).min() > 20*err
show('curl, D-A, D-D', t, 'bohr^2'); show('sum, Kubo, plaquette', [t.sum(), ref, pl], 'bohr^2')
show('sum', t.sum()*(sc.physical_constants['Bohr radius'][0]*1e10)**2, 'angstrom^2', '.5f')
ff = np.array([0.9, 0.6, 0.1])
assert abs(terms(data, ff).sum()-ff@W.sum(1)) < 1e-3
show('fractional f', ff, '', '.1f'); show('  sum, Kubo', [terms(data, ff).sum(), ff@W.sum(1)], 'bohr^2')
tall = terms(data, [1, 1, 1])
assert abs(tall[0]-W[:, 3:].sum()) < 2e-4 and abs(tall[1:]).max() == 0
show('all filled: curl, Kubo to outside', [tall[0], W[:, 3:].sum()], 'bohr^2')
conv = {n: max(abs(terms(interp(models[n], k), occ).sum()-x[1][:2, 2:].sum())
               for k, x in zip(kred@bvec, refs)) for n in (2, 5, N)}
assert conv[N] < 1e-3 and conv[5] < 0.1*conv[2]
show('max error, mesh 2, 5, 10', [conv[2], conv[5], conv[N]], 'bohr^2', '.1e')

# internal / external split and curl of the rotated connection
AA = (1j*dg(com(Ab[0], Ab[1]))[:2].sum()).real
assert abs(t[0]-AA-W[:2, 3:].sum()) < 2e-4 and abs(AA+t[1]+t[2]-W[:2, 2].sum()) < 1e-3
show('A-A part of curl term', AA, 'bohr^2')
show('external: Wannier, Kubo', [t[0]-AA, W[:2, 3:].sum()], 'bohr^2')
show('internal: Wannier, Kubo', [AA+t[1]+t[2], W[:2, 2].sum()], 'bohr^2')
dA = deriv(lambda q: np.array([dg(x)[:2].sum().real for x in rotate(*interp(m, q))[3]]), k0)
assert abs(dA[0][1]-dA[1][0]-t[0]-t[1]) < 1e-4
show('curl of tr(f Abar), curl + D-A', [dA[0][1]-dA[1][0], t[0]+t[1]], 'bohr^2')

# other Wannier gauge, contaminated subspaces
tc = terms(local(lambda q: frame(q)*np.exp(1j*tau@q), k0), occ)
assert abs(tc.sum()-ref) < 1e-4 and abs(tc[2]-t[2]) > 1e-2
show('site-centred gauge curl, D-A, D-D', tc, 'bohr^2'); show('  sum', tc.sum(), 'bohr^2')
mu_e, mu_o = 0.5, 0.2
de, do = local(lambda q: frame(q, 2, mu_e), k0), local(lambda q: frame(q, 0, mu_o), k0)
Ee = np.linalg.eigvalsh(de[0])
assert abs(terms(de, occ).sum()-ref) < 1e-4 and Ee[2]-E[2] > 1e-3
assert abs(terms(do, occ).sum()-ref) > 1e-3
show('mixing strengths empty, occupied', [mu_e, mu_o], '', '.1f')
show('empty state mixed: E3 shift', Ee[2]-E[2], 'Ry'); show('  curl, D-A, D-D', terms(de, occ), 'bohr^2')
show('sum: empty mixed, occupied mixed', [terms(de, occ).sum(), terms(do, occ).sum()], 'bohr^2')

# nearly degenerate occupied bands at K
lam = 1e-3
ml = dict(m, H=m['H'].real+1j*lam*m['H'].imag)
K = np.array([1/3, -1/3])@bvec
dl = interp(ml, K)
El = np.linalg.eigvalsh(dl[0])
b1, b2, tl = terms(dl, [1, 0, 0]).sum(), terms(dl, [0, 1, 0]).sum(), terms(dl, occ).sum()
pk = plaquette(lambda q: frame(q)@np.linalg.eigh(interp(ml, q)[0])[1][:, :2], K)
assert abs(tl-pk) < 1e-3 and abs(b1) > 1e4 and abs(tl) < 1e-3*abs(b1)
show('scale of Im H(R)', lam, '', '.0e'); show('  E2-E1, E3-E2 at K', np.diff(El), 'Ry', '.3e')
show('  band 1, band 2', [b1, b2], 'bohr^2', '.4e'); show('  pair sum, plaquette', [tl, pk], 'bohr^2')

# Brillouin-zone integrals
def pw_state(i, j):
    s1, s2 = int(i == N//2), int(j == N//2)
    arr = np.zeros((M, M, 2), complex)
    arr[(idx[:, 0]-s1) % M, (idx[:, 1]-s2) % M] = solve(np.array([i-s1*N, j-s2*N])/N@bvec)[1][:, :2]
    return arr.reshape(-1, 2)
rg = range(-N//2, N//2)
Cpw = sum(loop_phase([pw_state(i, j), pw_state(i+1, j), pw_state(i+1, j+1), pw_state(i, j+1)])
          for i in rg for j in rg)/(2*np.pi)
nd = 60
kk = np.array([(i+.5, j+.5) for i in range(nd) for j in range(nd)])/nd@bvec
wk = abs(np.linalg.det(bvec))/nd**2/(2*np.pi)
dd = interp(m, kk)
ti = terms(dd, occ).sum(1)*wk
assert abs(abs(Cpw)-1) < 1e-6 and abs(ti[2]-Cpw) < 1e-5 and abs(ti[0]+ti[1]) < 1e-5
Ek, _, dHk, Ak, _ = rotate(*dd)
show('band minima', Ek.min(0), 'Ry', '.4f'); show('band maxima', Ek.max(0), 'Ry', '.4f')
print('dense mesh:', nd, 'x', nd)
show('insulator integrals/2pi curl, D-A, D-D', ti, ''); show('Chern number, plane-wave links', Cpw, '')
e2h = sc.e**2/sc.h*1e6
show('insulator sigma_xy', -ti.sum(), 'e^2/h'); show('  =', -ti.sum()*e2h, 'microsiemens', '.4f')
mu, kT = (Ek[:, 1].min()+Ek[:, 1].max())/2, 0.002
fermi = lambda x: 0.5*(1-np.tanh((x-mu)/(2*kT)))
tm = terms(dd, fermi).sum(1)*wk
fk = fermi(Ek)
surf = wk*(fk*(1-fk)/kT*(dg(dHk[0])*dg(Ak[1])-dg(dHk[1])*dg(Ak[0])).real).sum()
assert abs(tm[0]+tm[1]-surf) < 1e-6 and abs(surf) > 1e-5
show('metal mu, kT', [mu, kT], 'Ry', '.5f'); show('metal integrals/2pi curl, D-A, D-D', tm, '')
show('curl + D-A, Fermi-surface form', [tm[0]+tm[1], surf], '')
show('metal sigma_xy', -tm.sum(), 'e^2/h'); show('  =', -tm.sum()*e2h, 'microsiemens', '.4f')
print('PASS')
```

Printed output:

```
a0, trial width: 10.00 1.00 bohr
V0: 1.00 Ry
beta, |G|: 0.1000 0.7255 1/bohr
plane waves: 301  mesh: 10 x 10
gap above the three bands (mesh): 1.3270 Ry
|<0,1|H|0,2>|: 0.010873 Ry
phase of -<0,1|H|0,2>: 0.2006 rad
largest off-site |<0n|r_a|Rm>|: 0.007784 bohr
k0 reduced: 0.13 0.29 
k0: 0.081681 0.163242 1/bohr
E interpolated: -1.708465 -1.664909 -1.649879 Ry
error of E: 2.5e-11 Ry
error of A^W: 4.0e-07 bohr
error of Om^W: 9.3e-07 bohr^2
band curvatures, Wannier: -0.89803 -19.19946 20.10246 bohr^2
band curvatures, Kubo: -0.89803 -19.19946 20.10246 bohr^2
D_x, D_y pair (1,3) re im: -1.31123 0.07574 0.29149 -1.29523 bohr
Abar_x, Abar_y (3,1) re im: 0.29533 -1.41629 -1.13914 0.00462 bohr
D_x, D_y pair (2,3) re im: 3.08413 -0.51384 -2.56570 -3.20472 bohr
Abar_x, Abar_y (3,2) re im: 2.05230 1.14060 -1.41987 -0.00348 bohr
Ombar_nn: -0.022207 -0.081368 0.108544 bohr^2
curl, D-A, D-D: -0.103574 -0.942149 -19.051765 bohr^2
sum, Kubo, plaquette: -20.097488 -20.097488 -20.097456 bohr^2
sum: -5.62787 angstrom^2
fractional f: 0.9 0.6 0.1 
  sum, Kubo: -10.317655 -10.317656 bohr^2
all filled: curl, Kubo to outside: 0.004970 0.004968 bohr^2
max error, mesh 2, 5, 10: 8.6e-02 2.6e-05 1.5e-06 bohr^2
A-A part of curl term: -0.000763 bohr^2
external: Wannier, Kubo: -0.102811 -0.102812 bohr^2
internal: Wannier, Kubo: -19.994677 -19.994676 bohr^2
curl of tr(f Abar), curl + D-A: -1.045723 -1.045723 bohr^2
site-centred gauge curl, D-A, D-D: -0.102798 0.052173 -20.046863 bohr^2
  sum: -20.097488 bohr^2
mixing strengths empty, occupied: 0.5 0.2 
empty state mixed: E3 shift: 0.100737 Ry
  curl, D-A, D-D: -1.399633 0.269021 -18.966875 bohr^2
sum: empty mixed, occupied mixed: -20.097488 -20.233369 bohr^2
scale of Im H(R): 1e-03 
  E2-E1, E3-E2 at K: 7.081e-06 3.301e-02 Ry
  band 1, band 2: -3.2490e+08 3.2490e+08 bohr^2
  pair sum, plaquette: -0.003343 -0.003343 bohr^2
band minima: -1.7159 -1.6825 -1.6531 Ry
band maxima: -1.6897 -1.6606 -1.6452 Ry
dense mesh: 60 x 60
insulator integrals/2pi curl, D-A, D-D: -0.004478 0.004478 -1.000000 
Chern number, plane-wave links: -1.000000 
insulator sigma_xy: 1.000000 e^2/h
  =: 38.7405 microsiemens
metal mu, kT: -1.67155 0.00200 Ry
metal integrals/2pi curl, D-A, D-D: -0.001620 0.002969 -0.505216 
curl + D-A, Fermi-surface form: 0.001349 0.001349 
metal sigma_xy: 0.503867 e^2/h
  =: 19.5200 microsiemens
PASS
```
